Dear colleague,

The lifetime distribution for randomly oriented Sn grains rests on the assumption that the joint has no side wall. I derive below the first correction from the wall, which is proportional to the joint's height over its radius, and evaluate it for a model of Ag solute in a single-grain Sn joint.

**Where the assumption enters**

Model the grain as a uniaxial crystal between plates at $z=0$ and $z=h$. Its axis $\hat c$ makes an angle $\theta$ with the $z$ axis, and $u=|\cos\theta|$. The solute diffuses with coefficient $D_c$ along $\hat c$ and $D_a$ across it, with $\delta=D_c-D_a>0$, so the diffusion tensor is $\mathsf D=D_a\mathsf 1+\delta\,\hat c\hat c^{\mathsf T}$.

Take a uniform temperature $T$, a uniform electric field of magnitude $E$ normal to the plates, and a scalar effective charge $Z^*e$. Let $z$ increase along the electromigration force. By the Einstein relation, a dilute solute of concentration $n$ has the flux

$$\mathbf J=-\mathsf D\,(\nabla n-nf\,\hat z),\qquad f=\frac{|Z^*|eE}{k_BT}.$$

Both plates hold the concentration at $n_0$, the transport is steady, and the geometry is fixed. A joint fails when it has carried $N$ atoms per unit area, averaged over the plate, from one plate to the other. All joints share the same $N$, $n_0$ and $f$.

In a laterally unbounded layer, $n=n_0$ solves the problem and gives $J_z=n_0fD$, with $D=D_a+\delta u^2$. The life is then $t=K/D$, where $K=N/(n_0f)$. For isotropically distributed axes, $u$ is uniform on 0 to 1. The joints that have failed by time $t$ are those with $u$ above a threshold $u_0$, so the failed fraction is

$$F_0(t)=1-u_0,\qquad u_0=\sqrt{\frac{K/t-D_a}{\delta}},\qquad \frac{K}{D_c}<t<\frac{K}{D_a}.$$

The assumption entered with the solution $n=n_0$. That solution also carries a sideways flux of magnitude $n_0f\delta\,u\sqrt{1-u^2}$, which cannot pass through an impermeable wall.

**The problem at the wall**

Let the joint be a cylinder of radius $R$ with such a wall. Write $n=n_0(1+\eta)$ and suppose $fh\ll1$. To first order in $fh$,

$$\mathbf J=-n_0\mathsf D\nabla\mu,\qquad \mu=\eta-fz,\qquad \nabla\cdot\mathbf J=0,$$

with $\mu=0$ on the lower plate, $\mu=-fh$ on the upper plate, and no flux through the wall.

To first order in $\varepsilon=h/R$, treat each piece of the rim as straight, with $\mu$ constant along it. Let $x$ be the distance inward from the wall. Choose the sign of $\hat c$ so that its $z$ component is $u$, and let $\varphi$ be the angle between the $x$ axis and the projection of $\hat c$ on the plates. The tensor components that enter are $D_{zz}=D$ and

$$D_{xx}=A=D_a+\delta(1-u^2)\cos^2\varphi,\qquad D_{xz}=B=\delta\,u\sqrt{1-u^2}\cos\varphi,$$

with determinant

$$\Delta=AD-B^2=D_a\left[D+\delta(1-u^2)\cos^2\varphi\right].$$

The substitution $X=(Dx-Bz)/\sqrt\Delta$ gives Laplace's equation in the $(X,z)$ plane, with an isotropic transport coefficient $\sqrt\Delta$ once the Jacobian is included. The plates stay in place, while the wall tilts by the angle

$$\beta=\arctan\frac{B}{\sqrt\Delta}.$$

The region is now a half strip with corner angles $\pi a$ and $\pi(1-a)$, where $a=\tfrac12+\beta/\pi$.

The slowest disturbance that vanishes on both plates varies as $e^{-\pi X/h}\sin(\pi z/h)$. Measured in $x$, it decays over $h\sqrt\Delta/(\pi D)$ and is skewed by $h|B|/D$ between the plates. Since $B^2+\Delta=AD$, neither length exceeds $h\sqrt{D_c/D_a}$. I therefore take $h\sqrt{D_c/D_a}\ll R$ as the premise for treating the rim as straight.

**The flux lost at the rim**

The Schwarz–Christoffel map

$$\frac{dW}{d\zeta}=\frac h\pi\,\zeta^{a-1}(1+\zeta)^{-a},\qquad W=X+iz,$$

takes the upper half of the $\zeta$ plane to the half strip, and the segment $-1<\zeta<0$ to the wall. The point $\zeta=s>0$ lands on the lower plate, at a distance from its corner of

$$\ell(a)=\frac h\pi\int_0^s\tau^{a-1}(1+\tau)^{-a}\,d\tau\;\simeq\;\frac h\pi\left[\ln s+\psi(1)-\psi(a)\right]$$

for large $s$. Here $\psi$ is the digamma function, whose integral representation appears on substituting $v=\tau/(1+\tau)$. The point $\zeta=-1-s$ lands on the upper plate at the distance $\ell(1-a)$ from the other corner. By mirror symmetry in the $\zeta$ plane, one flux line joins these two points, and for large $s$ it runs straight across the strip.

The boundary conditions in the $\zeta$ plane do not contain $a$, so the flux between the wall and this line is independent of the tilt. At $a=\tfrac12$ the gradient is uniform, and this flux is $n_0f\sqrt\Delta\,\ell(\tfrac12)$ per unit length of rim. The wall-free solution assigns to the same stretch of the midplane $z=h/2$ the flux $n_0f\sqrt\Delta\,[\ell(a)+\ell(1-a)]/2$. The loss per unit length of rim is the difference, $n_0fh\sqrt\Delta\,g(\beta)$, with

$$g(\beta)=\frac1\pi\left[\psi\!\left(\tfrac12\right)-\tfrac12\psi\!\left(\tfrac12+\tfrac\beta\pi\right)-\tfrac12\psi\!\left(\tfrac12-\tfrac\beta\pi\right)\right].$$

Because $\psi$ is concave for positive argument, $g\ge0$. Summing the loss around the rim and dividing by $n_0f\pi R^2$ gives the life $t=K/D_{\rm eff}$, where to first order

$$D_{\rm eff}=D-\varepsilon S(u),\qquad S(u)=\frac1\pi\int_0^{2\pi}\sqrt\Delta\;g(\beta)\,d\varphi .$$

**The corrected distribution**

Since $g$ is even, $S$ is a smooth function of $u^2$, and $D_{\rm eff}$ still increases with $u$ for small enough $\varepsilon$. Setting $D_{\rm eff}=K/t$ moves the threshold from $u_0$ to $u_0+\varepsilon S(u_0)/(2\delta u_0)$. Hence

$$\boxed{F(t)=F_0(t)-\frac hR\,\frac{S(u_0)}{2\delta\,u_0}}$$

to first order. Equivalently, the time $t_p$ by which a fraction $p$ has failed grows by the relative amount $\varepsilon S/D$, evaluated at $u=1-p$. At $u=0$ and $u=1$ we have $B=0$ and so $S=0$: the shortest life $t_{\min}=K/D_c$ and the longest life $K/D_a$ do not move.

The reflection formula for $\psi$ gives

$$g=\tfrac12\tan|\beta|-\frac1\pi\left[\psi\!\left(\tfrac12+\tfrac{|\beta|}{\pi}\right)-\psi\!\left(\tfrac12\right)\right]\le\tfrac12\tan|\beta|,$$

so that $S\le(2/\pi)\,\delta\,u\sqrt{1-u^2}$. Together with $D\ge2\sqrt{D_aD_c}\;u\sqrt{1-u^2}$, this bounds the first-order gain in life for every orientation:

$$0\le\frac{\varepsilon S}{D}\le\frac hR\,\frac{D_c-D_a}{\pi\sqrt{D_aD_c}}.$$

**Its size for Ag in a Sn grain**

I assume a ratio $r=D_c/D_a$ of 50, a height of 5 µm, a radius of 100 µm, an effective charge number of magnitude 10 and a field of 10 V/m. The numbers that follow belong to this model. At 400 K, the two quantities taken as small are $fh$ = 0.015 and $\varepsilon\sqrt r$ = 0.35. The relative corrections depend on $r$ and on $\varepsilon$ = 0.050, while $K$ and the absolute diffusivity cancel.

| Failed fraction $p$ | $t_p/t_{\min}$ without wall | Gain in $t_p$ (%) | $F_0-F$ at the wall-free $t_p$ (percentage points) |
|---|---|---|---|
| 0.01 | 1.02 | 0.16 | 0.080 |
| 0.1 | 1.23 | 0.98 | 0.45 |
| 0.5 | 3.77 | 3.6 | 0.98 |
| 0.8 | 16.9 | 5.4 | 0.81 |
| 0.95 | 44.5 | 1.2 | 0.28 |

The bound for all orientations is 11%. Among the tabulated fractions, the gain is smallest for the earliest failures and largest at $p$ = 0.8.

The shift of the median is amplified if you use it to extract the anisotropy. Without the wall, the ratio of median to shortest life is $m=4r/(r+3)$, so that $r=3m/(4-m)$, which diverges as $m$ approaches 4. The first-order correction raises $m$ from 3.77 to 3.91. Inserted in the wall-free formula, the raised value returns an anisotropy of 130 instead of 50. The ratio of the longest to the shortest life remains $D_c/D_a$, because the wall moves neither end of the distribution.

With best regards